\section*{Question}

\textbf{How much does a compressed hard-mask line amplify its own roughness before it wiggles?}

I am modelling a spin-on carbon line with an oxide cap, used as a mask during a silicon etch. The cap is in compression. I treat the line as a beam with bending stiffness $B$ and compressive force $P$, tied to the wafer by a lateral foundation of stiffness $K$. For a straight line this is a buckling problem with a threshold $P_c$. My line is not straight to begin with: its centreline carries placement roughness from the patterning step.

What happens to that roughness for $P<P_c$? I would like to see the answer derived in two independent ways, with the assumptions of each, and to know how it translates into an rms placement error.

\section*{Answer}

The component of the centreline at wavenumber $q$ keeps its phase, and its amplitude is multiplied by
\begin{equation}\label{eq:gain}
A(q)=\frac{Bq^4+K}{Bq^4+K-Pq^2}.
\end{equation}
For $0<P<P_c$ this gain is largest at the critical wavenumber $q_c$:
\begin{equation}\label{eq:peak}
q_c=\left(\frac{K}{B}\right)^{1/4},\qquad P_c=2\sqrt{BK},\qquad A(q_c)=\frac{1}{1-P/P_c}.
\end{equation}
The first derivation below balances forces in real space and sums the deflections that the line induces in itself. The second minimises the stored energy mode by mode.

\subsection*{Premises and conventions}

The coordinate $x$ runs along the line, and a prime means $d/dx$. The centreline is the mean of the two edge positions, measured sideways in the wafer plane. It is $w_0(x)$ without compression and $w(x)$ with it, so the elastic displacement is $u=w-w_0$. The gain $A$ compares $w$ with $w_0$. A wavenumber $q$ corresponds to a wavelength $2\pi/q$.

\begin{enumerate}
\item The shape $w_0$ is the rest shape of both the beam and the foundation, because cap and carbon are patterned along the same rough path.
\item The response is linear and elastic. The bending moment is $Bu''$, and the foundation exerts a sideways force $-Ku$ per unit length. The constants $B$ (in N\,m$^2$) and $K$ (in N/m$^2$) are positive and uniform.
\item The compression comes from a mismatch: the natural length of the cap exceeds the length at which it is held, and the line cannot lengthen as a whole. The force at $u=0$ is $P$, counted positive in compression.
\item Slopes are small. Forces are kept to first order in $w_0$ and $u$, and energies to second order.
\item The line is in static equilibrium. The etch sets $B$, $K$ and $P$ at each instant and leaves $w_0$ unchanged.
\end{enumerate}

\subsection*{Derivation 1: force balance and successive deflections}

\textbf{Balance of an element.} Cut the line at $x$. Let the part on the right exert on the part on the left a force with a longitudinal component and a sideways component $V$, together with a moment $M=Bu''$, counted positive when it turns the $x$ axis towards positive $w$. Since the foundation pushes sideways, the longitudinal component is the same at every cut. Deflection changes the length of the line at second order in the slopes, so at first order this component is $-P$.

The two ends of an element are separated by $dx$ along the axis and by $w'dx$ sideways. Its sideways forces and its moments balance when
\begin{equation}\label{eq:balance}
V'-Ku=0,\qquad M'+V+Pw'=0.
\end{equation}
The lever arm of $P$ contains the total slope $w'$, whereas the elastic reactions contain the displacement $u$. Differentiating the second relation and eliminating $V$ gives
\begin{equation}\label{eq:ode}
Bu''''+Ku=-Pw''.
\end{equation}
The compressed line therefore deflects like an uncompressed one under a sideways load $-Pw''$ per unit length. At a crest $w''<0$, so the load pushes the crest outwards.

\textbf{Response to a point force.} Let $g(x)$ be the deflection of the infinite uncompressed line under a unit sideways force at the origin, so that $Bg''''+Kg=\delta(x)$. For $x>0$ the decaying solutions are $e^{-\beta x}\cos\beta x$ and $e^{-\beta x}\sin\beta x$, with $4\beta^4=K/B$. The deflection is even and has a continuous slope, so $g'(0)=0$, which makes the two coefficients equal. Integrating across the origin gives $2Bg'''(0^+)=1$, which fixes their size:
\begin{equation}\label{eq:green}
g(x)=\frac{\beta}{2K}\,e^{-\beta|x|}\left(\cos\beta x+\sin\beta|x|\right).
\end{equation}
Superposing point forces turns \eqref{eq:ode} into
\begin{equation}\label{eq:integral}
w(x)=w_0(x)-P\int_{-\infty}^{\infty}g(x-\xi)\,w''(\xi)\,d\xi .
\end{equation}

\textbf{Response to a sinusoidal load.} Because $g$ is even, a load $\cos(qx+\phi)$ produces the deflection $\hat g(q)\cos(qx+\phi)$, where $\hat g(q)=\int_{-\infty}^{\infty}g(x)\cos qx\,dx$. Write the products of trigonometric functions as sums. The integrals of $e^{-\beta x}\cos kx$ and $e^{-\beta x}\sin kx$ over $x>0$ are $\beta/(\beta^2+k^2)$ and $k/(\beta^2+k^2)$, and with $k=\beta\pm q$ they give
\begin{equation}\label{eq:ghat}
\begin{aligned}
\hat g(q)&=\frac{\beta}{2K}\left[\frac{2\beta+q}{\beta^2+(\beta+q)^2}+\frac{2\beta-q}{\beta^2+(\beta-q)^2}\right]\\
&=\frac{\beta}{2K}\,\frac{8\beta^3}{4\beta^4+q^4}=\frac{1}{Bq^4+K}.
\end{aligned}
\end{equation}

\textbf{Summing the deflections.} Take $w_0=a\cos(qx+\phi)$. Its curvature creates the load $Pq^2w_0$, which produces a deflection $w_1=Pq^2\hat g\,w_0$. The curvature of $w_1$ creates a further load and a further deflection $w_2$, and so on. Each round of this iteration of \eqref{eq:integral} multiplies the previous deflection by
\begin{equation}\label{eq:ratio}
r(q)=\frac{Pq^2}{Bq^4+K}.
\end{equation}
For $r<1$ the geometric series converges:
\begin{equation}\label{eq:series}
w=\sum_{n=0}^{\infty}r^n\,w_0=\frac{w_0}{1-r}=\frac{Bq^4+K}{Bq^4+K-Pq^2}\,w_0 .
\end{equation}
This is \eqref{eq:gain}. By linearity it applies to each component of a rough centreline separately.

For $q\neq0$ we have $r=P/(Bq^2+K/q^2)$. By the inequality of the arithmetic and geometric means, the denominator is at least $2\sqrt{BK}$, with equality at $q^4=K/B$. The largest ratio is thus $r(q_c)=P/P_c$. The series converges at every wavenumber when $P<P_c$, and its largest sum is $1/(1-P/P_c)$, which proves \eqref{eq:peak}.

The bounded solution is unique. The difference of two solutions obeys $Bu''''+Pu''+Ku=0$ and is built from exponentials $e^{iqx}$ with $Bq^4-Pq^2+K=0$. For $P<P_c$ this equation has no real root, so every nonzero difference grows without bound in at least one direction.

\subsection*{Derivation 2: minimum of the stored energy}

\textbf{Energy of compression.} Let the roughness and the displacements be periodic with a fixed period $L$. Allow also a longitudinal displacement $v(x)$, so that a material point moves from $(x,w_0)$ to $(x+v,w)$. To second order, the relative extension of the centreline is
\begin{equation}\label{eq:strain}
e=\frac{\sqrt{(1+v')^2+w'^2}}{\sqrt{1+w_0'^2}}-1\simeq v'+\tfrac12\left(w'^2-w_0'^2\right).
\end{equation}
With an axial stiffness $Y$, the cap would be relaxed at the extension $P/Y$. Its axial energy per unit length is
\begin{equation}\label{eq:axial}
\frac{Y}{2}\left(e-\frac{P}{Y}\right)^2=\frac{P^2}{2Y}-Pe+\frac{Y}{2}e^2 .
\end{equation}
The first term is a constant and is dropped. In the second, $v'$ integrates to zero over a period. The third is $Yv'^2/2$ at second order; it is independent of $w$ and is minimised by $v'=0$. Adding the energies of bending and of the foundation leaves
\begin{equation}\label{eq:energy}
U=\frac12\int_0^L\left[Bu''^2+Ku^2-P\left(w'^2-w_0'^2\right)\right]dx .
\end{equation}
The last term is the energy released when the centreline takes a longer path.

\textbf{Separation into modes.} Let $\varphi_j(x)$ be the constant, the sines and the cosines of period $L$, normalised so that $\int_0^L\varphi_i\varphi_j\,dx=\delta_{ij}$. Their wavenumbers $q_j$ are multiples of $2\pi/L$. Expand both centrelines:
\begin{equation}\label{eq:modes}
w_0=\sum_j a_j\varphi_j,\qquad w=\sum_j c_j\varphi_j .
\end{equation}
The first derivatives of the $\varphi_j$ are mutually orthogonal with squared norms $q_j^2$, and the second derivatives with squared norms $q_j^4$. All cross terms in \eqref{eq:energy} therefore vanish. With $k_j=Bq_j^4+K$,
\begin{equation}\label{eq:sum}
U=\frac12\sum_j\left[k_j(c_j-a_j)^2-Pq_j^2\left(c_j^2-a_j^2\right)\right].
\end{equation}
The $a_j$ are fixed by the patterning, and the $c_j$ are free.

\textbf{Completing the square.} Put $D_j=k_j-Pq_j^2$. Each bracket in \eqref{eq:sum} equals $D_jc_j^2-2k_ja_jc_j+(k_j+Pq_j^2)a_j^2$. For $D_j\neq0$ this gives
\begin{equation}\label{eq:square}
U=\frac12\sum_j\left[D_j\left(c_j-\frac{k_j}{D_j}a_j\right)^2-\frac{P^2q_j^4}{D_j}a_j^2\right].
\end{equation}
The second term in each bracket does not depend on $c_j$. If every $D_j$ is positive, $U$ has a single minimum, at which all the squares vanish:
\begin{equation}\label{eq:minimum}
c_j=\frac{k_j}{D_j}\,a_j=\frac{Bq_j^4+K}{Bq_j^4+K-Pq_j^2}\,a_j .
\end{equation}
This is \eqref{eq:gain} again. The sine and the cosine of a given wavenumber have the same factor, so the phase is preserved.

\textbf{Threshold and peak.} The stiffness of a mode can be written as
\begin{equation}\label{eq:stiffness}
D(q)=\left(\sqrt{B}\,q^2-\sqrt{K}\right)^2+\left(2\sqrt{BK}-P\right)q^2 .
\end{equation}
It is positive at every $q$ when $P<2\sqrt{BK}$. For larger $P$ it is negative at $q=(K/B)^{1/4}$, and a line whose period admits that wavenumber lowers its energy by wiggling. This identifies $P_c$ as the stability threshold and $q_c$ as the wavenumber of the first unstable mode. Putting the two gains over a common denominator gives
\begin{equation}\label{eq:deficit}
\frac{1}{1-P/P_c}-A(q)=\frac{P\left(\sqrt{B}\,q^2-\sqrt{K}\right)^2}{(P_c-P)\,D(q)} .
\end{equation}
For $0<P<P_c$ the right side is zero at $q_c$ and positive at every other $q\geq0$, which proves \eqref{eq:peak}.

\subsection*{What each route assumes}

\textbf{Both routes} use the five premises, so their agreement tests the derivations within that model. Premise 4 applies to the amplified shape: a component of amplitude $a$ must satisfy $qaA(q)\ll1$. The same premise omits a second-order drop in the force. By \eqref{eq:axial} the compressive force is $P-Ye$. Since $v'$ averages to zero, \eqref{eq:strain} shows that its mean falls by $\delta P=\tfrac{Y}{2}\langle w'^2-w_0'^2\rangle$, where the brackets denote an average along the line. Replacing $P$ by $P-\delta P$ divides the peak gain by $1+\delta P/(P_c-P)$. The linear result therefore also requires $\delta P\ll P_c-P$, and it makes no claim at the threshold itself.

\textbf{The force route} assumes local balance of forces and moments, an infinite line and a bounded displacement. It takes the longitudinal force as constant from the outset and uses no energy function. Its series requires $r<1$. The route finds an equilibrium without deciding its stability: for $r>1$ the shape $w_0/(1-r)$ still solves \eqref{eq:ode}, although the series diverges.

\textbf{The energy route} assumes that the forces derive from a stored energy, that the mismatch stays fixed while the shape varies, and that the line settles at the minimum. It uses no internal shear force and no point-force solution, and it obtains the term in $P$ from the geometry of the extension. It requires periodicity at fixed $L$, which makes the wavenumbers discrete. The peak gain is then attained when $L$ is a multiple of $2\pi/q_c$ and is an upper bound otherwise. This route also decides stability: the equilibrium is stable for $P<P_c$, and a mode with $r>1$ has $D<0$ and is unstable.

\subsection*{From the gain to an rms placement error}

Define $p=P/P_c$, $s=q/q_c$ and $z=s-1/s$. Equation \eqref{eq:gain} becomes
\begin{equation}\label{eq:reduced}
A=\frac{s^4+1}{s^4+1-2ps^2}=1+\frac{2p}{z^2+\Delta^2},\qquad \Delta=\sqrt{2(1-p)} .
\end{equation}
Thus $A\geq1$, and $A$ tends to 1 at both long and short wavelengths. The excess $A-1$ falls to half its peak at $z=\pm\Delta$, that is, at $s=(\sqrt{\Delta^2+4}\pm\Delta)/2$. The amplified band has the full width $q_c\Delta$ and narrows as the threshold approaches.

Take the initial roughness to be stationary, with zero mean and a two-sided power spectrum equal to $C_0$ for $|q|<q_m$ and zero beyond. Each spectral component is multiplied by $A^2$, so the initial and final variances are
\begin{equation}\label{eq:variance}
R_0^2=\frac{C_0q_m}{\pi},\qquad R^2=C_0\int_{-q_m}^{q_m}A^2\,\frac{dq}{2\pi}.
\end{equation}
Since $A^2-1\geq0$, extending the integral for $R^2-R_0^2$ to all wavenumbers gives an upper bound, which is also its limit for $q_m\to\infty$ at fixed $C_0$. For $s>0$ we have $ds=\tfrac12(1+z/\sqrt{z^2+4})\,dz$. The odd part drops out because $A$ is even in $z$, and negative $q$ doubles the result:
\begin{equation}\label{eq:bound}
\begin{aligned}
R^2-R_0^2&\leq\frac{C_0q_c}{2\pi}\int_{-\infty}^{\infty}\left[\frac{4p}{z^2+\Delta^2}+\frac{4p^2}{(z^2+\Delta^2)^2}\right]dz\\
&=C_0q_c\left(\frac{2p}{\Delta}+\frac{p^2}{\Delta^3}\right)=C_0q_c\,\frac{p\,(4-3p)}{[2(1-p)]^{3/2}} .
\end{aligned}
\end{equation}

\subsection*{A model oxide-capped carbon line}

Let the cap have width $b$, thickness $t$, Young's modulus $E_o$ and a longitudinal compressive stress $\sigma$, and let it supply all of $B$ and $P$. Model the carbon, of height $h$ and modulus $E_s$, as a row of independent, unstressed Euler--Bernoulli cantilevers clamped in rigid silicon and loaded at the top by a sideways force with no moment. Their flexural rigidity per unit length of line is $E_sb^3/12$, so a force $f$ per unit length moves the top by $4fh^3/(E_sb^3)$. Hence
\begin{equation}\label{eq:model}
B=\frac{E_otb^3}{12},\qquad K=\frac{E_sb^3}{4h^3},\qquad P=\sigma bt,
\end{equation}
and \eqref{eq:peak} gives
\begin{equation}\label{eq:modelpeak}
q_c=\left(\frac{3E_s}{E_oth^3}\right)^{1/4},\qquad p=\frac{\sigma}{b^2}\sqrt{\frac{12\,th^3}{E_oE_s}} .
\end{equation}
If the etch narrows the line at fixed stress, $t$ and $h$, then $p$ rises as $b^{-2}$ while $q_c$ stays the same.

All of the following parameters are assumed, and the results belong to the model: $E_o$ = 70 GPa, $E_s$ = 5 GPa, $t$ = 20 nm, $h$ = 100 nm, $\sigma$ = 300 MPa and a starting width $b$ = 20 nm. The assumed roughness has $R_0$ = 0.2 nm and a shortest wavelength $2\pi/q_m$ = 100 nm.

At the starting width, $P$ = 1.20 × 10⁻⁷ N and $P_c$ = 1.93 × 10⁻⁷ N. The most strongly amplified wavelength is $2\pi/q_c$ = 618 nm. The table lists the starting width and three assumed narrower ones, with $R$ from \eqref{eq:variance} and its upper bound from \eqref{eq:bound}.

\begin{center}
\begin{tabular}{ccccc}
\hline
$b$ (nm) & $P/P_c$ & $A(q_c)$ & $R$ (nm) & bound on $R$ (nm)\\
\hline
20 & 0.621 & 2.64 & 0.280 & 0.284\\
19 & 0.688 & 3.21 & 0.303 & 0.308\\
18 & 0.767 & 4.29 & 0.346 & 0.351\\
17 & 0.860 & 7.12 & 0.451 & 0.455\\
\hline
\end{tabular}
\end{center}

With $Y=E_obt$ and the slopes of the linear solution, the ratio $\delta P/(P_c-P)$ is small for all four lines. It is largest for the narrowest, where it equals 0.023.

The rms error grows by less than the peak gain, because $R^2/R_0^2$ is the average of $A^2$ over the whole spectrum. The model line reaches its wiggling threshold at a width of 15.8 nm, so all four lines are stable. The narrowest nevertheless has 2.25 times its initial rms placement error, and its component at $q_c$ is amplified by a factor of 7.12.